# Kramers protection and pair backscattering on a helical edge: limits and scaling

**Model and conventions.** I treat an edge of a WTe₂ monolayer, length $L=$ 100 nm, temperature up to 100 K, as one helical Kramers pair: right movers R carry spin up, left movers L spin down. This is a model premise, as are the assumed values velocity $v=$ 2 × 10⁵ m/s, Luttinger parameter $K=$ 0.5, cutoff energy $D=$ 200 meV and pair coupling $g=$ 20 meV. The leads are non-interacting ($K=1$), $e>0$, and $G_0=e^2/h$. Repulsion means $K<1$, and on a long edge $e^{2i\phi}$ has dimension $K$ and $e^{4i\phi}$ has dimension $\Delta$, four times as large.

## Elastic limit: zero reflection

For $N$ incoming modes $\chi_n$ I choose $\Theta\chi_n$ as outgoing modes, with $\Theta^2=-1$. If $b=Sa$, the time-reversed state has incoming amplitudes $-b^*$ and outgoing amplitudes $a^*$. Hence $SS^*=-1$, and unitarity gives $S^T=-S$. The reflection block obeys $r^T=-r$, so for odd $N$

$$\det r=(-1)^N\det r=0 .$$

One channel is perfectly transmitted. For $N=1$, $r=0$ and $G=G_0$, whatever the strength of the elastic time-reversal-invariant disorder.

## Which inelastic term I keep

Under $\psi_R\to\psi_L$, $\psi_L\to-\psi_R$, the term $c\,\psi_R^\dagger\psi_L+\text{h.c.}$ changes sign, so it is forbidden. Pair backscattering is allowed if spin along the axis is not conserved. I keep one such term, at the centre of the edge:

$$H'=g\,(e^{4i\phi(0)}+e^{-4i\phi(0)}),$$

with the exponential normalised to unit equal-time correlator. Dimensional analysis then leaves

$$\delta G/G_0=f\!\left(\frac gD,\ \frac{k_BT}{D},\ a=\frac{\pi k_BTL}{\hbar v},\ w=\frac{eV}{k_BT},\ K\right),$$

where $\delta G>0$ is the loss of conductance.

## Fluctuations on a finite edge

The local propagator at imaginary frequency follows from

$$-\partial_x\!\left(\frac vK\partial_x\mathcal G\right)+\frac{\omega^2}{vK}\mathcal G=\pi\delta(x).$$

Matching $\mathcal G$ and $(v/K)\partial_x\mathcal G$ at $x=\pm L/2$ gives

$$\mathcal G(0,\omega)=\frac{\pi K_\omega}{2|\omega|},\qquad K_\omega=K\,\frac{1+\rho e^{-|\omega|L/v}}{1-\rho e^{-|\omega|L/v}},\qquad \rho=\frac{1-K}{1+K}.$$

At high frequency $K_\omega\to K$; at low frequency $K_\omega\to1$. The edge length therefore sets a crossover between two exponents.

Expanding in $\rho$ and summing over Matsubara frequencies gives the correlator. On the contour shifted by half the thermal period, for $\pi k_BT\ll D$, its time integral is proportional to

$$F(a)=\int_{-\infty}^{\infty}\!\frac{dy}{\cosh^{8K}y}\prod_{n\ge1}\left[1+\frac{\cosh^2y}{\sinh^2(na)}\right]^{-8K\rho^n}.$$

The clean current $G_0V=e\langle\dot\phi\rangle/\pi$ makes $4\phi$ advance at rate $2wk_BT/\hbar$. An event changes the momentum conjugate to $\phi$ by four units of $\hbar$; the low-frequency response $|\omega|\mathcal G=\pi/2$ turns this into a backscattered charge of two units of $e$. At small bias the forward and backward golden-rule rates are $e^{\pm w}\Gamma_0$, so $\delta G=4\Gamma_0e^2/k_BT$ and

$$\boxed{\frac{\delta G}{G_0}=8\pi^2\left(\frac gD\right)^2\left(\frac{\pi k_BT}{D}\right)^{8K-2}F(a)}$$

to second order in $g$.

## Temperature and length regimes

Let $I_m=\int dy\,\cosh^{-m}y=\sqrt\pi\,\Gamma(m/2)/\Gamma((m+1)/2)$.

**Long or hot edge, $a\gg1$.** For $1/4<K<1$ the first image factor gives

$$F=I_{8K}\left[1-32K\rho\,\frac{8K-1}{8K-2}\,e^{-2a}+\dots\right].$$

So $\delta G\propto T^{8K-2}$, independent of $L$ up to the exponential term.

**Short or cold edge, $a\ll1$.** With $P=\prod_n n^{16K\rho^n}$ and $\sum_n n^2\rho^n=(K^{-3}-K^{-1})/4$,

$$F=I_8P\,a^{8(1-K)}\left[1-\frac{10}{9}\frac{1-K^2}{K^2}a^2+\dots\right].$$

Now $\delta G\propto T^6L^{8(1-K)}$: the leads fix the temperature exponent, while $K$ stays in the length exponent.

**Check at $K=1$.** The free-fermion pair operator $\psi\partial\psi$ has a correlator proportional to $gg''-g'^2=1/\sinh^4$, where here $g=1/\sinh$. Both movers together give $1/\sinh^8$, hence dimension four and $T^6$. Since $\rho=0$, the length crossover disappears.

The two leading forms meet at

$$a_\times=\left(\frac{I_{8K}}{I_8P}\right)^{1/[8(1-K)]}.$$

For the model edge $a_\times=$ 0.822, or $T_\times=$ 4.00 K. The integral gives:

| $T$ (K) | $a$ | $F(a)/I_{8K}$ | $\delta G/G_0$ |
|---|---|---|---|
| 1 | 0.206 | 0.00344 | 6.63 × 10⁻⁹ |
| 10 | 2.06 | 0.885 | 1.71 × 10⁻⁴ |
| 100 | 20.6 | 1.00 | 0.0193 |

At the top temperature $\pi k_BT/D=$ 0.135.

## Bias regimes

For $a\to\infty$ at fixed $w$, I keep the phase $2wk_BTt/\hbar$ in the time integral. With $\delta G(V)=I_B/V$, where $I_B$ is the backscattered current,

$$\frac{\delta G(V)}{\delta G(0)}=\frac{\sinh w}{w}\,\frac{|\Gamma(\Delta+iw/\pi)|^2}{\Gamma(\Delta)^2}.$$

- Small $w$: $1+w^2\left[1/6-\psi'(\Delta)/\pi^2\right]$, with $\psi'$ the trigamma function.
- Large $w$: $(w/\pi)^{8K-2}/\Gamma(\Delta)^2$, so $I_B\propto V^{8K-1}$.

The large-$w$ form reaches one at $eV=\pi k_BT\,\Gamma(\Delta)^{1/(\Delta-1)}$. For the model parameters at 100 K this is $V=$ 27.1 mV.

## Interaction strength: the boundary at $K=1/4$

Removing modes in a shell at energy $E=\hbar\omega$ changes the dimensionless coupling $\gamma$, with $\gamma(D)=g/D$, by

$$\frac{d\ln\gamma}{d\ln E}=\Delta\,\frac{K_\omega}{K}-1 .$$

On an infinite edge $\gamma$ shrinks on cooling for $K>1/4$ and grows for $K<1/4$. In the second case it reaches one at

$$k_BT_*=D\,(g/D)^{1/(1-\Delta)}.$$

Well below $T_*$ I expand about pinned $\phi$. Adjacent minima are $\pi/2$ apart, and the action of a kink pair is $(2/\Delta)\ln\tau$ plus a constant. The kink dimension is thus $1/\Delta$, and $G\propto T^{2/\Delta-2}$.

A finite edge stops the growth of $\gamma$ where $K_\omega=1/4$:

$$E_m=\frac{\hbar v}{L}\ln\frac{(1-K)(1+\Delta)}{(1+K)(1-\Delta)}.$$

For a second assumed value, $K=$ 0.2, with the other parameters unchanged, $E_m/k_B=$ 27.4 K, while $T_*=$ 0.0232 K. The flow turns before pinning. Because $K_\omega>K$, the peak coupling is below $(g/D)(D/E_m)^{1-\Delta}=$ 0.243.

## Kondo spin with conserved $S_z$

I now replace $H'$ by a coupling to a local spin $S$, with terms $J_zS_zs_z$ and $J_\perp(S_+s_-+S_-s_+)$, where $s$ is the edge spin at the impurity. The coupling commutes with $S_z+(N_R-N_L)/2$. Each R→L event raises $S_z$ by one, and each reverse event lowers it by one. If nothing else flips the local spin, the net count in time $t$ is $S_z(t)-S_z(0)$, so

$$|\bar I_B|\le\frac{2eS}{t}\longrightarrow0\qquad(t\to\infty).$$

There is no dc correction, at any $J_z$, $J_\perp$ or $T$. For $S=1/2$ and an averaging time of 1 µs the bound is 0.160 pA. A steady loss needs a process that breaks this conservation law, such as the pair term above.